**Head and wings of the RPA dielectric matrix as $q\to0$**

For a gapped crystal the symmetrized matrix $\varepsilon_{\mathbf G\mathbf G'}=\delta_{\mathbf G\mathbf G'}-4\pi\chi_{\mathbf G\mathbf G'}/(|\mathbf q+\mathbf G||\mathbf q+\mathbf G'|)$ has finite limits along a unit vector $\mathbf u$: head $\mathbf u\cdot A\mathbf u$, wings $\mathbf u\cdot\mathbf W_{\mathbf G}$, body $B$, and $1/[\varepsilon^{-1}]_{00}\to\mathbf u\cdot M\mathbf u$ with $M=A-WB^{-1}W^\dagger$. Here $A$, $W$ and $B$ are sums over valence–conduction pairs built from velocity matrix elements, pair densities $\rho(\mathbf G)$ and transition energies at $\mathbf q=0$, and $\chi$ is the independent-electron response at imaginary frequency. For a plane-wave model crystal without inversion, the program asserts that these $\mathbf k\cdot\mathbf p$ formulas agree with finite-$q$ sums from diagonalization at $\mathbf k\pm\mathbf q/2$, with errors of order $q^2$ for head and inverse and of order $q$ for wings, and with a finite-field density response. It also asserts the exact overlap identity, the time-reversal and mirror relations, $1<M<A$, the $1/q$ growth of the unsymmetrized $(001)$ wing along $\mathbf u=(1,2,2)/3$, where $\mathbf u\cdot\mathbf W_{\mathbf G}\neq0$, the $f$-sum rule, the sphere average of $\ln(\mathbf u\cdot M\mathbf u)$, and the $q\to0$ RPA energy term per direction. Variants test isotropy in a cubic cell, the need for $\nabla_{\mathbf k}H$ with a nonlocal potential, and the Drude and Thomas–Fermi limits of a half-filled band. The output shows static heads of 1.630, 1.760 and 2.159 along $x,y,z$, energy terms from $-1.48$ to $-1.86$ eV before the weight $1/N_q$, and a static metallic head that grows as $k_{TF}^2/q^2$.

## Numerical verification

```python
# Head and wings of the RPA dielectric matrix for q -> 0 (atomic units inside).
# rho_nm(G) = <n,k-q/2| exp(-i(q+G)r) |m,k+q/2>
# chi_GG' = 2/(vol N) sum (f_n-f_m) rho(G) rho*(G') / (i w + e_n - e_m)
# eps_GG' = delta - 4 pi chi_GG' / (|q+G||q+G'|)
# Claim: along unit vector u, eps_00 -> u.A.u, eps_0G -> u.W_G, body -> B, with
#   c = 16 pi/(vol N), d = e_c - e_v, p = <u_v| grad_k H |u_c>,
#   A = 1 + c sum Re(p p*)/(d(d^2+w^2)), W_G = c/|G| sum p rho*(G)/(d^2+w^2),
#   B = 1 + c/(|G||G'|) sum d rho(G) rho*(G')/(d^2+w^2),
#   1/[eps^-1]_00 -> u.M.u, M = A - W B^-1 W^+.
# Metal: head gains 4 pi u.D.u/w^2; at w=0, q^2(eps_00-1) -> kTF^2.
# Model: plane-wave crystal, only the lowest band occupied.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10
ECUT, ECUT_EPS = 90.0, 40.0
full = lambda e: np.ones_like(e)
pad = lambda c: np.concatenate([c, np.zeros((len(c), 1))], axis=1)


class Crystal:
    def __init__(s, lengths, pot, mesh, dnl=0.0, snl=0.5):
        L = np.array(lengths) / BOHR
        s.vol, b = L.prod(), 2 * np.pi / L
        r = range(-5, 6)
        n = np.array([(i, j, l) for i in r for j in r for l in r])
        e = 0.5 * ((n * b) ** 2).sum(1) * HA
        o = np.argsort(e, kind='stable')
        n, e = n[o], e[o]
        nw, s.ne = n[e < ECUT], n[e < ECUT_EPS]
        s.G, s.Ge, s.npw = nw * b, s.ne * b, len(nw)
        idx = {tuple(x): i for i, x in enumerate(nw.tolist())}
        look = lambda x: idx.get(tuple(x.tolist()), s.npw)
        s.up = np.array([[look(x + g) for x in nw] for g in s.ne])
        s.down = np.array([[look(x - g) for x in nw] for g in s.ne])
        s.V = np.zeros((s.npw, s.npw), complex)
        for key, val in pot.items():
            for i, x in enumerate(nw):
                j = look(x - np.array(key))
                if j < s.npw:
                    s.V[i, j] = val / HA
                    s.V[j, i] = np.conj(val) / HA
        ax = [(np.arange(m) + 0.5) / m - 0.5 for m in mesh]
        s.k = np.array([(x, y, z) for x in ax[0] for y in ax[1] for z in ax[2]]) * b
        s.nk, s.dnl, s.snl = len(s.k), dnl / HA, snl / BOHR
        s.cache, s.pairs, s.lim = {}, {}, {}

    def gi(s, g):
        return s.ne.tolist().index(list(g))

    def ham(s, shift):
        K2 = ((s.k[:, None, :] + shift + s.G[None]) ** 2).sum(2)
        H = np.tile(s.V, (s.nk, 1, 1))
        i = np.arange(s.npw)
        H[:, i, i] += 0.5 * K2
        if s.dnl:
            beta = np.exp(-0.5 * s.snl ** 2 * K2)
            H += s.dnl * beta[:, :, None] * beta[:, None, :]
        return H

    def states(s, shift):
        key = tuple(np.round(shift, 14).tolist())
        if key not in s.cache:
            s.cache[key] = np.linalg.eigh(s.ham(shift))
        return s.cache[key]

    def chi(s, q, w, occ=full):
        (Em, Cm), (Ep, Cp) = s.states(-q / 2), s.states(q / 2)
        key = tuple(np.round(q, 14).tolist())
        if key not in s.pairs:
            R1 = pad(Cm[:, :, 0].conj())[:, s.down] @ Cp
            R2 = (pad(Cp[:, :, 0])[:, s.up] @ Cm.conj())[:, :, 1:]
            R = np.concatenate([R1, R2], axis=2).transpose(1, 0, 2)
            s.pairs[key] = R.reshape(len(s.ne), -1)
        R = s.pairs[key]
        fm, fp = occ(Em[:, 0]), occ(Ep[:, 0])
        num1 = fm[:, None] * np.ones_like(Ep)
        num1[:, 0] -= fp
        num = np.concatenate([num1, -fp[:, None] * np.ones_like(Em[:, 1:])], axis=1)
        den = 1j * w + np.concatenate([Em[:, :1] - Ep, Em[:, 1:] - Ep[:, :1]], axis=1)
        den = np.where(abs(den) < 1e-13, 1.0, den)
        return 2 / (s.vol * s.nk) * (R * (num / den).ravel()) @ R.conj().T

    def eps(s, q, w, occ=full):
        h = np.sqrt(4 * np.pi) / np.linalg.norm(q + s.Ge, axis=1)
        return np.eye(len(h)) - h[:, None] * s.chi(q, w, occ) * h[None]

    def kp(s, commutator=True):
        if commutator not in s.lim:
            E, C = s.states(np.zeros(3))
            K = (s.k[:, None, :] + s.G[None]).transpose(0, 2, 1)
            c0 = C[:, :, 0].conj()
            p = (c0[:, None, :] * K) @ C
            if s.dnl and commutator:
                be = np.exp(-0.5 * s.snl ** 2 * (K ** 2).sum(1))[:, None, :]
                bC, bKC = be @ C, (be * K) @ C
                p = p - s.dnl * s.snl ** 2 * (bKC[:, :, :1].conj() * bC + bC[:, :, :1].conj() * bKC)
            rho = pad(c0)[:, s.down[1:]] @ C
            fl = lambda x: x[:, :, 1:].transpose(1, 0, 2).reshape(x.shape[1], -1)
            s.lim[commutator] = (fl(p), fl(rho), (E[:, 1:] - E[:, :1]).ravel(), p[:, :, 0].real)
        return s.lim[commutator]

    def blocks(s, w, occ=full, commutator=True):
        p, rho, d, _ = s.kp(commutator)
        f = np.repeat(occ(s.states(np.zeros(3))[0][:, 0]), s.npw - 1)
        t = 16 * np.pi / (s.vol * s.nk) * f / (d * d + w * w)
        g = np.linalg.norm(s.Ge[1:], axis=1)
        A = np.eye(3) + ((p * (t / d)) @ p.conj().T).real
        W = (p * t) @ rho.conj().T / g
        B = np.eye(len(g)) + (rho * (t * d)) @ rho.conj().T / np.outer(g, g)
        return A, W, B, A - W @ np.linalg.solve(B, W.conj().T)


ct, wt = np.polynomial.legendre.leggauss(24)
ph = 2 * np.pi * np.arange(48) / 48
st = np.sqrt(1 - ct ** 2)
dirs = np.stack([np.outer(st, np.cos(ph)), np.outer(st, np.sin(ph)), np.outer(ct, np.ones(48))], -1).reshape(-1, 3)
wdir = np.repeat(wt / 96, 48)
mean_log = lambda M: wdir @ np.log(np.einsum('ia,ab,ib->i', dirs, M, dirs))


def freq(n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (1 + t) / (1 - t), w / (1 - t) ** 2 / (2 * np.pi)


cell = (3.0, 3.5, 4.0)
pot = {(1, 0, 0): -4.0, (0, 1, 0): -4.0, (0, 0, 1): -3.0, (1, 0, 1): -np.exp(1j * np.pi / 3)}
X = Crystal(cell, pot, (6, 4, 4))
u, axes = np.array([1., 2., 2.]) / 3, np.eye(3)
qa, qb = 0.004 * BOHR, 0.002 * BOHR
E0 = X.states(np.zeros(3))[0]
gap = (E0[:, 1].min() - E0[:, 0].max()) * HA
assert gap > 1.0
print("cell %.1f x %.1f x %.1f A, volume %.2f A^3, 2 electrons" % (*cell, X.vol * BOHR ** 3))
print("V100 %.1f, V010 %.1f, V001 %.1f, V101 %.4f%+.4fi eV" % (pot[1, 0, 0], pot[0, 1, 0], pot[0, 0, 1], pot[1, 0, 1].real, pot[1, 0, 1].imag))
print("cutoffs %.0f / %.0f eV: %d plane waves, %d G in eps, mesh 6x4x4 = %d k" % (ECUT, ECUT_EPS, X.npw, len(X.ne), X.nk))
print("on mesh: gap %.3f eV, min direct gap %.3f eV, valence width %.3f eV" % (gap, (E0[:, 1] - E0[:, 0]).min() * HA, np.ptp(E0[:, 0]) * HA))

# exact overlap identity at large q
q = 0.2 * BOHR * u
(Em, Cm), (Ep, Cp) = X.states(-q / 2), X.states(q / 2)
lhs = (Ep[5][None] - Em[5][:, None]) * (Cm[5].conj().T @ Cp[5])
rhs = Cm[5].conj().T @ (((X.k[5] + X.G) @ q)[:, None] * Cp[5])
assert abs(lhs - rhs).max() < 1e-11

A, W, B, M = X.blocks(0.0)
assert abs(M.imag).max() < 1e-10 and abs(M - M.T).max() < 1e-10
M = M.real
minus = [X.gi(-g) - 1 for g in X.ne[1:]]
assert abs(W[:, minus] + W.conj()).max() < 1e-10
assert max(abs(A[0, 1]), abs(A[1, 2]), abs(M[0, 1]), abs(M[1, 2])) < 1e-10 and abs(A[0, 2]) > 1e-3
assert np.linalg.eigvalsh(M).min() > 1 and np.linalg.eigvalsh(A - M).min() > 0
print("static A: xx %.5f yy %.5f zz %.5f xz %.5f" % (A[0, 0], A[1, 1], A[2, 2], A[0, 2]))
print("static M: xx %.5f yy %.5f zz %.5f xz %.5f" % (M[0, 0], M[1, 1], M[2, 2], M[0, 2]))
print("eigenvalues of M: %.5f %.5f %.5f" % tuple(np.linalg.eigvalsh(M)))
for g in [(1, 0, 0), (0, 1, 0), (0, 0, 1)]:
    i = X.gi(g) - 1
    print("G=%s |G|=%.4f 1/A W:" % (g, np.linalg.norm(X.Ge[i + 1]) / BOHR), " ".join("%.4f%+.4fi" % (z.real, z.imag) for z in W[:, i]), "B_GG %.4f" % B[i, i].real)
gz = X.gi((0, 0, 1))
wz = u @ W[:, gz - 1]
print("u=(1,2,2)/3 limit: head %.6f, wing(001) %.5f%+.5fi, macro %.6f" % (u @ A @ u, wz.real, wz.imag, u @ M @ u))
for qi in (0.2, 0.1, 0.004, 0.002):
    q = qi * BOHR * u
    e, c = X.eps(q, 0.0), X.chi(q, 0.0)
    print("q=%.3f 1/A: v=%.5e eV A^3, chi00=%.5e 1/(eV A^3)" % (qi, 4 * np.pi / (q @ q) * HA * BOHR ** 3, c[0, 0].real / (HA * BOHR ** 3)))
    print("   head %.6f, wing(001) %.5f%+.5fi, macro %.6f" % (e[0, 0].real, e[0, gz].real, e[0, gz].imag, 1 / np.linalg.inv(e)[0, 0].real))

# finite q against k.p, with convergence orders, at two frequencies
for w in (0.0, 10.0 / HA):
    a, ww, bb, m = X.blocks(w)
    ea, eb, en = X.eps(qa * u, w), X.eps(qb * u, w), X.eps(-qb * u, w)
    assert abs(eb - eb.conj().T).max() < 1e-9
    mac = lambda e: 1 / np.linalg.inv(e)[0, 0]
    rh = abs(ea[0, 0] - u @ a @ u) / abs(eb[0, 0] - u @ a @ u)
    rw = np.linalg.norm(ea[0, 1:] - u @ ww) / np.linalg.norm(eb[0, 1:] - u @ ww)
    rm = abs(mac(ea) - u @ m @ u) / abs(mac(eb) - u @ m @ u)
    assert abs(rh - 4) < 0.1 and abs(rw - 2) < 0.05 and abs(rm - 4) < 0.1
    assert abs(eb[0, 0] - u @ a @ u) < 1e-4 and abs(mac(eb) - u @ m @ u) < 1e-4
    assert abs(2 * eb[0, 1:] - ea[0, 1:] - u @ ww).max() < 1e-4
    assert abs(2 * eb[1:, 0] - ea[1:, 0] - u @ ww.conj()).max() < 1e-4
    assert abs(2 * eb[1:, 1:] - ea[1:, 1:] - bb).max() < 1e-4
    assert abs((eb[0, 1:] - en[0, 1:]) / 2 - u @ ww).max() < 1e-4 and abs(en[0, 0] - eb[0, 0]) < 1e-9
    print("w=%.0f eV: head %.5f macro %.5f; error ratios on halving q: head %.3f wing %.3f macro %.3f" % (w * HA, u @ a @ u, (u @ m @ u).real, rh, rw, rm))
heads = []
for a in axes:
    e = X.eps(qb * a, 0.0)
    heads.append(e[0, 0].real)
    assert abs(e[0, 0] - a @ A @ a) < 1e-4 and abs(1 / np.linalg.inv(e)[0, 0] - a @ M @ a) < 1e-4
    assert abs(e[0, 1:] - a @ W).max() < 5e-3
assert np.ptp(heads) > 0.02
print("direct heads at q=0.002 1/A along x,y,z: %.5f %.5f %.5f" % tuple(heads))
una, unb = [abs(4 * np.pi / x ** 2 * X.chi(x * u, 0.0)[0, gz]) for x in (qa, qb)]
assert abs(unb / una - 2) < 0.05 and abs(unb * qb / (np.linalg.norm(X.Ge[gz]) * abs(wz)) - 1) < 0.03
print("unsymmetrized |eps_0,(001)|: %.2f at q=0.004, %.2f at q=0.002 1/A" % (una, unb))

# finite field: couple k-q/2 and k+q/2 by lam*exp(iqr)+h.c., diagonalize, read the density
lam, q, n = 2e-4, qa * u, X.npw
Hm, Hp, dn = X.ham(-q / 2), X.ham(q / 2), np.zeros(len(X.ne), complex)
for ik in range(X.nk):
    H = np.block([[Hm[ik], lam * np.eye(n)], [lam * np.eye(n), Hp[ik]]])
    c = eigh(H, subset_by_index=[0, 1])[1].T
    dn += np.einsum('oi,ogi->g', c[:, :n].conj(), pad(c[:, n:])[:, X.up])
col = -4 * np.pi * 2 / (X.vol * X.nk) * dn / lam / (qa * np.linalg.norm(q + X.Ge, axis=1))
col[0] += 1
assert abs(col - X.eps(q, 0.0)[:, 0]).max() < 1e-4
assert abs(col[0] - u @ A @ u) < 3e-4 and abs(col[1:] - u @ W.conj()).max() < 1e-2
print("finite field (lam=%.5f eV, q=0.004 1/A): head %.5f, eps_(001),0 %.5f%+.5fi" % (lam * HA, col[0].real, col[gz].real, col[gz].imag))

# f-sum rule, curvature by finite differences
curv = ((X.states(q / 2)[0][:, 0] + X.states(-q / 2)[0][:, 0] - 2 * E0[:, 0]) / (qa / 2) ** 2).mean()
wp2, big = 8 * np.pi / X.vol, 1e3
tail = big ** 2 * (u @ X.blocks(big)[0] @ u - 1)
assert abs(tail / (wp2 * (1 - curv)) - 1) < 1e-5 and abs(curv) < 0.03
print("omega_p %.4f eV, sqrt(w^2(head-1)) at large w %.4f eV, mean curvature %.5f (1/m_e)" % (np.sqrt(wp2) * HA, np.sqrt(tail) * HA, curv))

# sphere average of the logarithm
ev = np.linalg.eigvalsh(M)
fr = quad(lambda t: (1 + 2 * np.exp(t)) ** -1.5 - np.prod(1 + 2 * np.exp(t) * ev) ** -0.5, -40, 40, points=[-3, 0, 3], epsabs=1e-12, limit=200)[0]
assert abs(fr - mean_log(M)) < 1e-8
print("static <ln u.M.u>: angular grid %.7f, 1D integral %.7f; TrA/3 %.5f" % (mean_log(M), fr, np.trace(A) / 3))


def energy_limit(nf):
    out = np.zeros(5)
    for w, wg in zip(*freq(nf)):
        a, _, bb, m = X.blocks(w)
        body = np.linalg.slogdet(bb)[1] + len(bb) - np.trace(bb).real
        hw = [np.log(m[i, i].real) + 1 - a[i, i] for i in range(3)] + [mean_log(m.real) + 1 - np.trace(a) / 3, 0.0]
        out += wg * (body + np.array(hw)) * HA
    return out


El = energy_limit(16)
assert abs(El - energy_limit(24)).max() < 1e-4
Ed = np.zeros(3)
for i, a in enumerate(axes):
    for w, wg in zip(*freq(16)):
        x = np.linalg.eigvalsh(X.eps(qb * a, w))
        Ed[i] += wg * (np.log(x) + 1 - x).sum() * HA
assert abs(Ed - El[:3]).max() < 1e-4
print("RPA term q->0 (before weight 1/Nq) x,y,z: %.5f %.5f %.5f eV" % tuple(El[:3]))
print("same from finite q=0.002 1/A:            %.5f %.5f %.5f eV" % tuple(Ed))
print("sphere average %.5f eV = %.6f Ha; body only %.5f eV" % (El[3], El[3] / HA, El[4]))
print("head+wing part %.5f eV, times 1/%d: %.3f meV per cell" % (El[3] - El[4], X.nk, (El[3] - El[4]) / X.nk * 1e3))

F = Crystal(cell, pot, (8, 6, 6))
Af, _, _, Mf = F.blocks(0.0)
assert abs(Af - A).max() < 0.03 and abs(Mf - M).max() < 0.03
print("mesh 8x6x6 A: xx %.5f yy %.5f zz %.5f xz %.5f" % (Af[0, 0], Af[1, 1], Af[2, 2], Af[0, 2]))
print("mesh 8x6x6 M: xx %.5f yy %.5f zz %.5f xz %.5f" % (Mf[0, 0].real, Mf[1, 1].real, Mf[2, 2].real, Mf[0, 2].real))

Cb = Crystal((3.5,) * 3, {(1, 0, 0): -4.0, (0, 1, 0): -4.0, (0, 0, 1): -4.0}, (4, 4, 4))
Ac, Wc, _, Mc = Cb.blocks(0.0)
assert abs(Ac - Ac[0, 0] * np.eye(3)).max() < 1e-9 and abs(Mc - Mc[0, 0] * np.eye(3)).max() < 1e-9
wc = Wc[:, Cb.gi((0, 0, 1)) - 1]
assert abs(wc[2]) > 1e-2 and abs(wc[:2]).max() < 1e-9
print("cubic (3.5 A, V=-4 eV, 4x4x4): A %.5f, M %.5f, |W(001)| x,y,z %.4f %.4f %.4f" % (Ac[0, 0], Mc[0, 0].real, *abs(wc)))

N = Crystal(cell, pot, (4, 4, 4), dnl=-0.5, snl=0.5)
hd = N.eps(qa * u, 0.0)[0, 0].real
hv, hp = u @ N.blocks(0.0)[0] @ u, u @ N.blocks(0.0, commutator=False)[0] @ u
assert abs(hd - hv) < 2e-4 and abs(hd - hp) > 2e-3
print("nonlocal (D=%.1f eV, s=%.1f A, 4x4x4): direct %.5f, grad_k H %.5f, p only %.5f" % (N.dnl * HA, N.snl * BOHR, hd, hv, hp))

# half-filled lowest band
kT, w = 0.2 / HA, 2.0 / HA
mu = brentq(lambda m: expit((m - E0[:, 0]) / kT).mean() - 0.5, E0[:, 0].min(), E0[:, 0].max(), xtol=1e-14)
occ = lambda e: expit((mu - e) / kT)
mfp = occ(E0[:, 0]) * (1 - occ(E0[:, 0])) / kT
vel = X.kp()[3]
D = 2 / (X.vol * X.nk) * (vel * mfp[:, None]).T @ vel
a, ww, _, _ = X.blocks(w, occ)
ea, eb = X.eps(qa * u, w, occ), X.eps(qb * u, w, occ)
pred = u @ a @ u + 4 * np.pi * (u @ D @ u) / w ** 2
assert abs(eb[0, 0] / pred - 1) < 1e-3
assert abs(2 * eb[0, 1:] - ea[0, 1:] - u @ ww).max() < 1e-3
ktf2 = 4 * np.pi * 2 / X.vol * mfp.mean()
sa, sb = X.eps(qa * u, 0.0, occ)[0, 0].real, X.eps(qb * u, 0.0, occ)[0, 0].real
assert abs(qb ** 2 * (sb - 1) / ktf2 - 1) < 1e-3 and abs(sb / sa - 4) < 0.01
print("metal (1 electron, kT=%.1f eV): Drude energy x,y,z,u %.4f %.4f %.4f %.4f eV" % (kT * HA, *(np.sqrt(4 * np.pi * np.diag(D)) * HA), np.sqrt(4 * np.pi * (u @ D @ u)) * HA))
print("metal head at w=%.0f eV along u: interband %.5f, total k.p %.5f, direct %.5f" % (w * HA, u @ a @ u, pred, eb[0, 0].real))
print("metal static: kTF^2 %.5f 1/A^2, q^2(eps00-1) %.5f 1/A^2" % (ktf2 / BOHR ** 2, qb ** 2 * (sb - 1) / BOHR ** 2))
print("metal static head: %.5e at q=0.004, %.5e at q=0.002 1/A" % (sa, sb))
print("finished without a failed check")
```

Running it gives:

```
cell 3.0 x 3.5 x 4.0 A, volume 42.00 A^3, 2 electrons
V100 -4.0, V010 -4.0, V001 -3.0, V101 -0.5000-0.8660i eV
cutoffs 90 / 40 eV: 87 plane waves, 29 G in eps, mesh 6x4x4 = 96 k
on mesh: gap 4.995 eV, min direct gap 6.716 eV, valence width 2.104 eV
static A: xx 1.63042 yy 1.75976 zz 2.15946 xz -0.06358
static M: xx 1.49403 yy 1.53337 zz 1.71601 xz -0.02683
eigenvalues of M: 1.49084 1.53337 1.71920
G=(1, 0, 0) |G|=2.0944 1/A W: 0.2261-0.0248i 0.0000+0.0000i -0.0297+0.0187i B_GG 1.1664
G=(0, 1, 0) |G|=1.7952 1/A W: 0.0000-0.0000i 0.3325-0.0000i 0.0000-0.0000i B_GG 1.2577
G=(0, 0, 1) |G|=1.5708 1/A W: -0.0339+0.0188i 0.0000-0.0000i 0.5269-0.0675i B_GG 1.4171
u=(1,2,2)/3 limit: head 1.894774, wing(001) 0.33999-0.03873i, macro 1.598244
q=0.200 1/A: v=4.52378e+03 eV A^3, chi00=-1.94479e-04 1/(eV A^3)
   head 1.879779, wing(001) 0.33578-0.03848i, macro 1.592456
q=0.100 1/A: v=1.80951e+04 eV A^3, chi00=-4.92396e-05 1/(eV A^3)
   head 1.890997, wing(001) 0.34020-0.03886i, macro 1.596807
q=0.004 1/A: v=1.13095e+07 eV A^3, chi00=-7.91168e-08 1/(eV A^3)
   head 1.894768, wing(001) 0.34009-0.03875i, macro 1.598242
q=0.002 1/A: v=4.52378e+07 eV A^3, chi00=-1.97793e-08 1/(eV A^3)
   head 1.894773, wing(001) 0.34004-0.03874i, macro 1.598244
w=0 eV: head 1.89477 macro 1.59824; error ratios on halving q: head 4.000 wing 2.000 macro 4.000
w=10 eV: head 1.35773 macro 1.28841; error ratios on halving q: head 4.000 wing 2.000 macro 4.000
direct heads at q=0.002 1/A along x,y,z: 1.63041 1.75976 2.15945
unsymmetrized |eps_0,(001)|: 134.65 at q=0.004, 269.03 at q=0.002 1/A
finite field (lam=0.00544 eV, q=0.004 1/A): head 1.89477, eps_(001),0 0.34010+0.03875i
omega_p 8.1030 eV, sqrt(w^2(head-1)) at large w 8.0828 eV, mean curvature 0.00500 (1/m_e)
static <ln u.M.u>: angular grid 0.4573673, 1D integral 0.4573673; TrA/3 1.84988
RPA term q->0 (before weight 1/Nq) x,y,z: -1.48147 -1.60229 -1.85948 eV
same from finite q=0.002 1/A:            -1.48147 -1.60229 -1.85948 eV
sphere average -1.64688 eV = -0.060522 Ha; body only -1.15209 eV
head+wing part -0.49479 eV, times 1/96: -5.154 meV per cell
mesh 8x6x6 A: xx 1.63257 yy 1.77083 zz 2.17069 xz -0.06375
mesh 8x6x6 M: xx 1.49600 yy 1.54293 zz 1.72536 xz -0.02690
cubic (3.5 A, V=-4 eV, 4x4x4): A 1.74352, M 1.52083, |W(001)| x,y,z 0.0000 0.0000 0.3255
nonlocal (D=-0.5 eV, s=0.5 A, 4x4x4): direct 1.53732, grad_k H 1.53733, p only 1.43522
metal (1 electron, kT=0.2 eV): Drude energy x,y,z,u 3.4860 2.1042 1.6618 2.1334 eV
metal head at w=2 eV along u: interband 1.34715, total k.p 2.48501, direct 2.48500
metal static: kTF^2 4.65520 1/A^2, q^2(eps00-1) 4.65520 1/A^2
metal static head: 2.90949e+05 at q=0.004, 1.16380e+06 at q=0.002 1/A
finished without a failed check
```
